# DeVoe's coupled-polarizability equations for a helical stack of chromophores: a program that tests the result

```python
"""Result under test: DeVoe coupled polarizabilities. One linear solve
    (1/alpha + G) X = E      (row i of E is the chromophore axis e_i)
gives, for an isotropic sample of small assemblies,
    absorption  sigma  = (4 pi w / 3 c)     Im sum_i e_i . X_i
    CD          dsigma = (8 pi w^2 / 3 c^2) Im sum_i (r_i x e_i) . X_i
with dsigma = sigma_left - sigma_right, and integral dsigma/w dw = 0.
alpha_i = s_i/(w_i^2 - w^2 - i gamma_i w), s_i = 2 w_i mu_i^2; r_i: positions;
G: dipole-dipole coupling; w: angular frequency; c: speed of light.
All algebra is in atomic units; printed numbers are in eV and angstrom.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const

EV = const.physical_constants["Hartree energy in eV"][0]
ANG = const.physical_constants["Bohr radius"][0] * 1e10
C = 1.0 / const.fine_structure
System = namedtuple("System", "pos axes w0 gamma s")


def helix(number, rise, twist, w0, gamma, s):
    """Chromophores on the z axis, transition dipoles perpendicular to it."""
    index = np.arange(number)
    pos = np.zeros((number, 3))
    pos[:, 2] = rise * index
    axes = np.stack([np.cos(twist * index), np.sin(twist * index),
                     0.0 * index], axis=1)
    one = np.ones(number)
    return System(pos, axes, w0 * one, gamma * one, s * one)


def coupling(system, k=0.0):
    """Dipole coupling; k > 0 adds retardation and radiation reaction."""
    pos, axes = system.pos, system.axes
    sep = pos[:, None] - pos[None]
    dist = np.linalg.norm(sep, axis=2) + np.eye(len(pos))
    unit = sep / dist[:, :, None]
    dots = axes @ axes.T
    along = (np.einsum("ia,ija->ij", axes, unit)
             * np.einsum("ja,ija->ij", axes, unit))
    g = np.exp(1j * k * dist) * (
        (dots - 3 * along) * (1 / dist**3 - 1j * k / dist**2)
        - k**2 * (dots - along) / dist)
    np.fill_diagonal(g, -2j * k**3 / 3)
    return g


def spectra(omega, system, coupling_sign=1, fixed_width=False):
    """Absorption and CD cross-sections from one solve per frequency."""
    w = np.atleast_1d(omega)[:, None]
    width_freq = system.w0 if fixed_width else w
    inv_alpha = (system.w0**2 - w**2
                 - 1j * system.gamma * width_freq) / system.s
    number = len(system.pos)
    matrix = (coupling_sign * coupling(system)
              + inv_alpha[:, :, None] * np.eye(number))
    rhs = np.broadcast_to(system.axes.astype(complex), (len(w), number, 3))
    x = np.linalg.solve(matrix, rhs)
    moment = np.cross(system.pos, system.axes)
    w = w[:, 0]
    absorption = 4 * np.pi * w / (3 * C) * np.sum(system.axes * x,
                                                  axis=(1, 2)).imag
    cd = 8 * np.pi * w**2 / (3 * C**2) * np.sum(moment * x,
                                                axis=(1, 2)).imag
    return absorption, cd


def light_average(omega, k, system):
    """Extinction of left and right light averaged over all directions,
    with the full phase of the wave and retarded coupling."""
    inv_alpha = (system.w0**2 - omega**2
                 - 1j * system.gamma * omega) / system.s
    response = np.linalg.inv(np.diag(inv_alpha) + coupling(system, k))
    nodes, weights = np.polynomial.legendre.leggauss(12)
    azimuth = 2 * np.pi * np.arange(24) / 24
    ct, ph = [a.ravel() for a in np.meshgrid(nodes, azimuth, indexing="ij")]
    weight = np.repeat(weights, 24) / 48
    st = np.sqrt(1 - ct**2)
    direction = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=1)
    theta_hat = np.stack([ct * np.cos(ph), ct * np.sin(ph), -st], axis=1)
    phi_hat = np.stack([-np.sin(ph), np.cos(ph), 0 * ph], axis=1)
    phase = np.exp(1j * k * direction @ system.pos.T)
    result = []
    for helicity in (1, -1):
        pol = (theta_hat + 1j * helicity * phi_hat) / np.sqrt(2)
        field = (pol @ system.axes.T) * phase
        work = np.sum(field.conj() * (field @ response.T), axis=1).imag
        result.append(4 * np.pi * k * np.sum(weight * work))
    return result


def normal_modes(system):
    """Squared mode frequencies, absorption and rotational weights."""
    root = np.sqrt(system.s)
    dynamic = (np.diag(system.w0**2)
               + root[:, None] * coupling(system).real * root)
    squares, vectors = np.linalg.eigh(dynamic)
    b = root[:, None] * vectors
    electric = b.T @ system.axes
    magnetic = b.T @ np.cross(system.pos, system.axes)
    return (squares, np.sum(electric**2, axis=1),
            2 * np.sum(electric * magnetic, axis=1))


# Midpoint rule on the whole half-line, w = scale * tan(phi/2)
POINTS = 2000
SCALE = 3.0 / EV
angle = (np.arange(POINTS) + 0.5) * np.pi / POINTS
line = SCALE * np.tan(angle / 2)
line_weight = np.pi / POINTS * SCALE / (2 * np.cos(angle / 2)**2)


def integrals(system, **options):
    absorption, cd = spectra(line, system, **options)
    return {"abs": np.sum(line_weight * absorption),
            "zero": np.sum(line_weight * cd / line),
            "size": np.sum(line_weight * np.abs(cd) / line),
            "area": np.sum(line_weight * cd),
            "first": np.sum(line_weight * cd * line)}


def predicted_first(system):
    """High-frequency prediction for the integral of w * CD."""
    sep = system.pos[:, None] - system.pos[None]
    triple = np.sum(np.cross(system.axes[:, None], system.axes[None]) * sep,
                    axis=2)
    pair = system.s[:, None] * coupling(system).real * system.s
    return 2 * np.pi**2 / (3 * C**2) * np.sum(triple * pair)


# Model helix
number, rise_a, twist_deg = 8, 5.0, 30.0
energy_ev, gamma_ev, dipole_ea = 3.0, 0.2, 1.0
w0, gamma = energy_ev / EV, gamma_ev / EV
rise, twist = rise_a / ANG, np.radians(twist_deg)
strength = 2 * w0 * (dipole_ea / ANG)**2
stack = helix(number, rise, twist, w0, gamma, strength)

# Irregular assembly of unequal chromophores
rng = np.random.default_rng(7)
n_irr = 5
irr_pos = rng.uniform(-1, 1, (n_irr, 3)) / ANG
irr_pos[:, 0] += 6.0 / ANG * np.arange(n_irr)
irr_axes = rng.normal(size=(n_irr, 3))
irr_axes /= np.linalg.norm(irr_axes, axis=1)[:, None]
irr_w0 = rng.uniform(2.5, 4.0, n_irr) / EV
irr_mu = rng.uniform(0.6, 1.0, n_irr) / ANG
irregular = System(irr_pos, irr_axes, irr_w0,
                   rng.uniform(0.1, 0.3, n_irr) / EV, 2 * irr_w0 * irr_mu**2)
assert normal_modes(stack)[0].min() > 0
assert normal_modes(irregular)[0].min() > 0

# Coupling against the Coulomb energy of two finite charge pairs
delta = 0.02
charge_energy = 0.0
for a in (1, -1):
    for b in (1, -1):
        gap = (irr_pos[0] + a * delta / 2 * irr_axes[0]
               - irr_pos[1] - b * delta / 2 * irr_axes[1])
        charge_energy += a * b / np.linalg.norm(gap) / delta**2
g_irr = coupling(irregular).real
assert abs(charge_energy - g_irr[0, 1]) < 1e-4 / np.linalg.norm(
    irr_pos[0] - irr_pos[1])**3

# Spectra against the full average over light directions
grid_ev = np.linspace(2.0, 4.0, 2001)
grid = grid_ev / EV
sigma, cd = spectra(grid, stack)
deviations = []
for system in (stack, irregular):
    s_grid, d_grid = spectra(grid, system)
    at = np.argmax(np.abs(d_grid))
    w, k = grid[at], grid[at] / C
    left, right = light_average(w, k, system)
    dev_abs = abs((left + right) / 2 / s_grid[at] - 1)
    dev_cd = abs((left - right) / d_grid[at] - 1)
    assert dev_abs < 1e-2 and dev_cd < 1e-2
    deviations.append((dev_abs, dev_cd))
    if system is stack:
        left, right = light_average(w, k / 2, system)
        dev_half = abs(4 * (left - right) / d_grid[at] - 1)
        k_ratio = dev_cd / dev_half
        assert 3.7 < k_ratio < 4.3

# Solve against normal modes; origin shift; mirror image
squares, abs_weight, rot_weight = normal_modes(stack)
lorentz = (1 / (squares - grid[:, None]**2
                - 1j * gamma * grid[:, None])).imag
mode_abs = 4 * np.pi * grid / (3 * C) * (lorentz @ abs_weight)
mode_cd = 4 * np.pi * grid**2 / (3 * C**2) * (lorentz @ rot_weight)
assert np.allclose(sigma, mode_abs, rtol=1e-9, atol=0)
assert np.max(np.abs(cd - mode_cd)) < 1e-9 * np.max(np.abs(cd))
assert abs(rot_weight.sum()) < 1e-10 * np.abs(rot_weight).sum()
moved = irregular._replace(pos=irr_pos + np.array([30.0, -20.0, 50.0]))
cd_irr, cd_moved = spectra(grid, irregular)[1], spectra(grid, moved)[1]
assert np.max(np.abs(cd_irr - cd_moved)) < 1e-9 * np.max(np.abs(cd_irr))
mirror = helix(number, rise, -twist, w0, gamma, strength)
sigma_m, cd_m = spectra(grid, mirror)
assert np.allclose(sigma, sigma_m, rtol=1e-9)
assert np.max(np.abs(cd + cd_m)) < 1e-9 * np.max(np.abs(cd))

# Right-handed dimer: positive band at lower energy
dimer = helix(2, rise, twist, w0, gamma, strength)
dimer_sq, _, dimer_rot = normal_modes(dimer)
assert dimer_rot[0] > 0 > dimer_rot[1]

# Integral rules, also with the coupling reversed in sign
for system in (stack, irregular):
    total = integrals(system)
    flipped = integrals(system, coupling_sign=-1)
    f_sum = 2 * np.pi**2 / (3 * C) * system.s.sum()
    first = predicted_first(system)
    assert abs(total["abs"] / f_sum - 1) < 1e-8
    assert abs(total["zero"]) < 1e-8 * total["size"]
    assert abs(total["first"] / first - 1) < 1e-5
    assert abs(flipped["zero"]) < 1e-8 * flipped["size"]
    assert abs(flipped["first"] / first + 1) < 1e-5
total = integrals(stack)
f_sum = 2 * np.pi**2 / (3 * C) * stack.s.sum()
steps = np.arange(1, number)
helix_first = -(2 * np.pi**2 * strength**2 / (3 * C**2 * rise**2)
                * np.sum((number - steps) * np.sin(2 * steps * twist)
                         / steps**2))
assert abs(total["first"] / helix_first - 1) < 1e-5
assert abs(total["area"]) > 1e-4 * np.sum(
    line_weight * np.abs(spectra(line, stack)[1]))

# Cases in which the zero must be lost
fixed = integrals(stack, fixed_width=True)
fixed_residue = fixed["zero"] / fixed["size"]
assert abs(fixed_residue) > 1e-5
big = 1.5 * w0**2 / abs(coupling(dimer)[0, 1])
unstable = helix(2, rise, twist, w0, gamma, big)
assert normal_modes(unstable)[0].min() < 0
broken = integrals(unstable)
broken_residue = broken["zero"] / broken["size"]
assert abs(broken_residue) > 0.5

# Output
area = ANG**2
molar = 1e-16 * const.N_A / (1000 * np.log(10))
v_near = coupling(stack)[0, 1].real * (dipole_ea / ANG)**2 * EV
print(f"chromophores {number}, rise {rise_a} A, twist {twist_deg} deg")
print(f"transition energy {energy_ev} eV, damping {gamma_ev} eV, "
      f"dipole {dipole_ea} e A")
print(f"nearest-neighbour coupling energy: {v_near:.4f} eV")
print(f"dimer mode energies: {np.sqrt(dimer_sq[0])*EV:.4f}, "
      f"{np.sqrt(dimer_sq[1])*EV:.4f} eV")
print("mode energy (eV), absorption share, rot. weight / sum of s (A)")
for sq, aw, rw in zip(squares, abs_weight, rot_weight):
    print(f"  {np.sqrt(sq)*EV:.4f}  {aw/stack.s.sum():.5f}  "
          f"{rw/stack.s.sum()*ANG:+.5f}")
print(f"sum of rot. weights / sum of magnitudes: "
      f"{rot_weight.sum()/np.abs(rot_weight).sum():.1e}")
print("energy (eV), absorption (A^2), CD left-right (A^2)")
for e in np.arange(2.6, 3.65, 0.1):
    s_e, d_e = spectra(e / EV, stack)
    print(f"  {e:.1f}  {s_e[0]*area:.5f}  {d_e[0]*area:+.6f}")
i_abs, i_pos, i_neg = np.argmax(sigma), np.argmax(cd), np.argmin(cd)
print(f"absorption maximum: {sigma[i_abs]*area:.4f} A^2 "
      f"at {grid_ev[i_abs]:.3f} eV")
for name, i in (("positive", i_pos), ("negative", i_neg)):
    print(f"{name} CD extremum: {cd[i]*area:+.6f} A^2 at "
          f"{grid_ev[i]:.3f} eV, CD/absorption {cd[i]/sigma[i]:+.3e}")
print(f"molar absorption maximum: {sigma[i_abs]*area*molar:.4e} /(M cm)")
print(f"molar CD extrema: {cd[i_pos]*area*molar:+.2f}, "
      f"{cd[i_neg]*area*molar:+.2f} /(M cm)")
print(f"integral of absorption: {total['abs']*area*EV:.6f} eV A^2; "
      f"formula {f_sum*area*EV:.6f}")
print(f"integral of CD/E: {total['zero']*area:.1e} A^2")
print(f"integral of |CD|/E: {total['size']*area:.4e} A^2")
print(f"integral of CD, no weight: {total['area']*area*EV:+.4e} eV A^2")
print(f"integral of E*CD: {total['first']*area*EV**2:+.5e} eV^2 A^2; "
      f"formula {helix_first*area*EV**2:+.5e}")
for low, high in ((2.0, 4.0), (2.6, 3.6)):
    w = np.linspace(low, high, 2001) / EV
    y = spectra(w, stack)[1] / w
    part = np.sum((y[1:] + y[:-1]) / 2 * np.diff(w))
    print(f"window {low}-{high} eV: integral of CD/E divided by full "
          f"|CD|/E integral {part/total['size']:+.2e}")
print(f"same ratio, full range, fixed width: {fixed_residue:+.2e}")
print(f"same ratio, full range, unstable dimer: {broken_residue:+.3f}")
print(f"full light average, helix: relative deviation absorption "
      f"{deviations[0][0]:.1e}, CD {deviations[0][1]:.1e}")
print(f"CD deviation ratio when k is halved: {k_ratio:.3f}")
print("finished without a failed check")
```

Printed output:

```
chromophores 8, rise 5.0 A, twist 30.0 deg
transition energy 3.0 eV, damping 0.2 eV, dipole 1.0 e A
nearest-neighbour coupling energy: 0.0998 eV
dimer mode energies: 2.8985, 3.0982 eV
mode energy (eV), absorption share, rot. weight / sum of s (A)
  2.8179  0.00037  -0.01715
  2.8474  0.00187  +0.08647
  2.8941  0.00434  -0.19673
  2.9544  0.01151  +0.55509
  3.0231  0.02428  -1.00786
  3.0935  0.07860  +4.63460
  3.1547  0.57927  +2.78424
  3.1916  0.29977  -6.83866
sum of rot. weights / sum of magnitudes: -9.3e-18
energy (eV), absorption (A^2), CD left-right (A^2)
  2.6  0.19730  +0.000500
  2.7  0.30847  +0.000965
  2.8  0.53469  +0.002135
  2.9  1.03195  +0.005512
  3.0  2.21853  +0.014149
  3.1  5.16157  +0.029916
  3.2  6.05541  -0.029153
  3.3  2.58401  -0.017651
  3.4  1.15741  -0.006174
  3.5  0.63782  -0.002668
  3.6  0.40360  -0.001378
absorption maximum: 6.7280 A^2 at 3.163 eV
positive CD extremum: +0.031702 A^2 at 3.084 eV, CD/absorption +6.957e-03
negative CD extremum: -0.032321 A^2 at 3.221 eV, CD/absorption -6.128e-03
molar absorption maximum: 1.7596e+05 /(M cm)
molar CD extrema: +829.14, -845.32 /(M cm)
integral of absorption: 2.304703 eV A^2; formula 2.304703
integral of CD/E: 1.3e-18 A^2
integral of |CD|/E: 3.3362e-03 A^2
integral of CD, no weight: -5.4347e-04 eV A^2
integral of E*CD: -3.56133e-03 eV^2 A^2; formula -3.56133e-03
window 2.0-4.0 eV: integral of CD/E divided by full |CD|/E integral +6.41e-03
window 2.6-3.6 eV: integral of CD/E divided by full |CD|/E integral +1.42e-02
same ratio, full range, fixed width: -1.98e-03
same ratio, full range, unstable dimer: -0.979
full light average, helix: relative deviation absorption 6.9e-05, CD 4.5e-05
CD deviation ratio when k is halved: 4.052
finished without a failed check
```
